# Coupling and degeneracy of six electron gases, from aluminium to helium

## Problem

Six systems contain mobile charges that repel one another. All material values below are rough typical ones.

- Aluminium at 293 K: mass density 2.70 g/cm³, molar mass 26.98 g/mol, three conduction electrons per atom.
- Cesium at 293 K: 1.93 g/cm³, 132.9 g/mol, one conduction electron per atom.
- n-type InSb at 77 K: $n=10^{16}$ cm⁻³, $m^*=0.014\,m_e$, $\varepsilon=17$.
- An electron layer in GaAs at 1 K: $n=2\times10^{11}$ cm⁻², $m^*=0.067\,m_e$, $\varepsilon=12.9$.
- A hole layer in GaAs at 0.1 K: $n=10^{10}$ cm⁻², $m^*=0.30\,m_e$, $\varepsilon=12.9$.
- Electrons floating above liquid helium at 1 K: $n=5\times10^{8}$ cm⁻², $m^*=m_e$, $\varepsilon=1$.

For each, estimate the density parameter $r_s$ and the ratio $\theta=T/T_F$. Decide whether the gas is degenerate or classical, and whether its coupling is weak or strong. Which system is the most strongly coupled, and does $r_s$ alone reveal it?

## Solution

### The model and its two lengths

Each system is replaced by jellium: carriers of charge $\pm e$ and isotropic mass $m^*$, two spin states, and a uniform neutralizing background of relative permittivity $\varepsilon$. The dimension $d$ is 3 for the first three systems and 2 for the layers. The repulsion is the three-dimensional Coulomb law in both cases.

The spacing $a$ is the radius of the sphere, or disc, that holds one carrier on average:

$$n=\frac{3}{4\pi a^3}\quad(d=3),\qquad n=\frac{1}{\pi a^2}\quad(d=2).$$

The second length is the effective Bohr radius, and with it comes an effective Rydberg:

$$a_B^*=\frac{4\pi\varepsilon_0\varepsilon\hbar^2}{m^*e^2},\qquad \mathrm{Ry}^*=\frac{e^2}{8\pi\varepsilon_0\varepsilon a_B^*}=\frac{\hbar^2}{2m^*a_B^{*2}}.$$

The two forms of $\mathrm{Ry}^*$ agree because the first equation gives $e^2/(4\pi\varepsilon_0\varepsilon)=\hbar^2/(m^*a_B^*)$. The density parameter is $r_s=a/a_B^*$.

### Fermi energy

Plane waves in a large box fill $k$-space with density $(\text{box size})/(2\pi)^d$, and each holds two electrons. Filling up to $k_F$ gives

$$n=\frac{2}{(2\pi)^3}\frac{4\pi k_F^3}{3}=\frac{k_F^3}{3\pi^2},\qquad n=\frac{2}{(2\pi)^2}\pi k_F^2=\frac{k_F^2}{2\pi}.$$

Inserting the spacing gives $(k_Fa)^3=9\pi/4$ in 3D and $(k_Fa)^2=2$ in 2D. Write $c=(k_Fa)^2$. Then

$$E_F=\frac{\hbar^2k_F^2}{2m^*}=\frac{c\,\hbar^2}{2m^*a^2}=\frac{c\,\mathrm{Ry}^*}{r_s^2},\qquad c=\left(\frac{9\pi}{4}\right)^{2/3}=3.683\ \text{or}\ c=2.$$

The Fermi temperature is $T_F=E_F/k_B$.

### A measure of coupling

Coupling compares repulsion with motion. For the repulsion take the energy of two carriers one spacing apart,

$$U=\frac{e^2}{4\pi\varepsilon_0\varepsilon a}=\frac{2\,\mathrm{Ry}^*}{r_s}.$$

For the motion take $K$, the mean kinetic energy per carrier of the ideal Fermi gas at the actual temperature. The ratio $U/K$ is an estimate of importance. It is not the interaction energy of the true state, which depends on how the carriers avoid one another and includes the background.

**Cold limit.** The density of states varies as $E^{d/2-1}$, so at $T=0$

$$K_0=\frac{\int_0^{E_F}E^{d/2}dE}{\int_0^{E_F}E^{d/2-1}dE}=\frac{d}{d+2}E_F,\qquad \frac{U}{K_0}=\frac{2(d+2)}{d\,c}\,r_s.$$

This is $0.905\,r_s$ in 3D and $2r_s$ in 2D. Here $r_s$ does measure coupling.

**Hot limit.** Equipartition gives $K=\tfrac d2k_BT$, so the ratio is $2\Gamma/d$, where

$$\Gamma=\frac{U}{k_BT}=\frac{2\,\mathrm{Ry}^*/r_s}{\theta\,c\,\mathrm{Ry}^*/r_s^2}=\frac{2}{c}\,\frac{r_s}{\theta}.$$

In 2D this is simply $\Gamma=r_s/\theta$. Planck's constant has dropped out: $r_s$ and $\theta$ each contain it, but $\Gamma$ does not. In a classical gas $r_s$ by itself therefore does not fix the coupling. It only sets a ceiling: since $\theta>1$, $\Gamma<2r_s/c$. A small $r_s$ guarantees weak coupling, but a large one allows either weak or strong coupling.

The two expressions for $K$ are equal at $\theta=2/(d+2)$, which is 0.4 in 3D and 0.5 in 2D. This locates the crossover on the map.

### A bound valid at every temperature

The ideal gas obeys

$$K\ge\max\left(K_0,\tfrac d2k_BT\right),$$

so $U/K$ cannot exceed the smaller of its two limiting forms. The first part holds because the ground state has the least energy at fixed density.

For the second part, let $x=E/k_BT$, $\eta=\mu/k_BT$ with $\mu$ the chemical potential, $f=1/(e^{x-\eta}+1)$ and $I_s=\int_0^\infty x^sf\,dx$. With $s=d/2$, $K/k_BT=I_s/I_{s-1}$. Since $f$ depends on $x-\eta$, $\partial f/\partial\eta=-\partial f/\partial x$, and integration by parts gives

$$\frac{dI_s}{d\eta}=-\int_0^\infty x^s\frac{\partial f}{\partial x}dx=s\,I_{s-1}.$$

Now consider

$$e^{-\eta}I_s=\int_0^\infty\frac{x^s}{e^x+e^\eta}\,dx .$$

It falls as $\eta$ rises, so its derivative $e^{-\eta}(sI_{s-1}-I_s)$ is negative. Hence $I_s/I_{s-1}>s$, which is $K>\tfrac d2k_BT$. The exclusion principle pushes carriers to higher energies than a classical gas would have.

The bound has a consequence for density. At fixed temperature above zero, $U/K_0\propto n^{-1/d}$ vanishes at high density and $\Gamma\propto n^{1/d}$ vanishes at low density. The coupling is thus weak at both ends and has a maximum between them. Dilution strengthens the coupling of a cold gas and weakens that of a hot one.

### Kinetic energy between the limits

In 2D the density of states is constant, so fixing the density means $\int_0^\infty f\,dE=E_F$, or

$$I_0=\ln(1+e^\eta)=\frac1\theta,\qquad \frac{K}{E_F}=\frac{(k_BT)^2I_1}{E_F^2}=\theta^2I_1.$$

From $dI_1/d\eta=I_0$ and $I_1\to0$ as $\eta\to-\infty$, $I_1$ is the integral of $I_0$ over $\eta$. Change the variable to $t=\ln(1+e^\eta)$. Then $e^\eta=e^t-1$ and $d\eta=e^t\,dt/(e^t-1)$, so

$$I_1=\int_0^{1/\theta}\frac{t\,e^t}{e^t-1}dt=\int_0^{1/\theta}\left(t+\frac{t}{e^t-1}\right)dt,$$

$$\frac{K}{E_F}=\frac12+\theta^2\int_0^{1/\theta}\frac{t}{e^t-1}\,dt .$$

Because $e^t-1\ge t$, the last integral is at most $1/\theta$, and so $K\le K_0+k_BT$. Together with the lower bound, this confines $K$ in 2D within a factor of two.

For small $\theta$ the upper limit may be taken to infinity. Expanding $1/(e^t-1)=\sum_{j\ge1}e^{-jt}$ gives $\sum_j j^{-2}=\pi^2/6$, hence $K/E_F\approx\tfrac12+\pi^2\theta^2/6$. For large $\theta$, $t/(e^t-1)\approx1-t/2$ gives $K/E_F\approx\theta+\tfrac14$.

In 3D, with $\epsilon=E/E_F$, the chemical potential follows from the first condition below and $K$ from the second, both evaluated numerically:

$$\frac32\int_0^\infty\epsilon^{1/2}f\,d\epsilon=1,\qquad \frac{K}{E_F}=\frac32\int_0^\infty\epsilon^{3/2}f\,d\epsilon .$$

### Numbers

**Aluminium.** The density is $n=3\times2.70\times6.022\times10^{23}/26.98=1.81\times10^{23}$ cm⁻³. The spacing is 0.1097 nm, so $r_s=0.1097/0.05292=2.07$. With $E_F=11.7$ eV, $T_F=1.35\times10^5$ K and $\theta=0.0022$. The cold limit gives $U/K=0.905\times2.07\approx1.9$.

**Cesium.** The same steps give $n=8.75\times10^{21}$ cm⁻³, $r_s=0.3011/0.05292=5.69$, $E_F=1.55$ eV and $\theta=0.016$. The coupling is $U/K=5.1$.

**InSb.** The light mass and large permittivity stretch the Bohr radius to 64.26 nm, more than twice the spacing of 28.79 nm, so $r_s=0.448$. With $T_F=140$ K, $\theta=77/140=0.55$, close to the crossover. The bounds are $K_0=0.6\times12.1=7.3$ meV and $1.5k_BT=10.0$ meV. The full value, $K=13.1$ meV, lies above both, as it must. Hence $U/K=2.94/13.1=0.22$.

**GaAs electrons.** Here $r_s=12.62/10.19=1.24$ and $\theta=1/82.9=0.012$, so $U/K\approx2r_s=2.5$.

**GaAs holes.** The heavier mass and lower density give $r_s=56.42/2.275=24.8$ and $\theta=0.1/0.926=0.108$. The low-temperature formula gives $K/E_F=0.5+1.645\times0.108^2=0.519$, so $U/K=2\times24.8/(2\times0.519)\approx48$.

**Electrons on helium.** The spacing is 252.3 nm, so $r_s=252.3/0.05292\approx4770$. The Fermi temperature is only 0.0139 K, which makes $\theta=72$. Thus $\Gamma=4770/72\approx66$. The high-temperature formula puts $K$ only $1/(4\times72)$, or about 0.3%, above $k_BT$, so $U/K$ is also 66.

To name regions on the map, call a gas degenerate for $\theta<0.2$ and classical for $\theta>5$. Call its coupling weak for $U/K<0.5$ and strong for $U/K>10$. These lines are arbitrary; the changes across them are gradual.

| System | $r_s$ | $T/T_F$ | $\Gamma$ | $U/K$ | Place |
|---|---:|---:|---:|---:|---|
| Al | 2.07 | 0.0022 | 520 | 1.9 | degenerate, intermediate |
| Cs | 5.69 | 0.016 | 189 | 5.1 | degenerate, intermediate |
| InSb | 0.45 | 0.55 | 0.44 | 0.22 | partly degenerate, weak |
| GaAs electrons | 1.24 | 0.012 | 103 | 2.5 | degenerate, intermediate |
| GaAs holes | 24.8 | 0.108 | 230 | 48 | degenerate, strong |
| On helium | 4770 | 72 | 66 | 66 | classical, strong |

The helium electrons have the largest $U/K$, but not by the margin that $r_s$ suggests. Their $r_s$ is nearly 200 times that of the holes, while their $U/K$ is only 1.4 times as large. That $r_s$ picks out the right system here is an accident of the chosen temperature: at 2 K the helium electrons would have $U/K\approx33$, below the holes, with $r_s$ unchanged. So $r_s$ alone does not reveal the answer. Conversely, $\Gamma$ misleads for the cold gases: aluminium has the largest $\Gamma$ in the table, yet its electrons have a mean kinetic energy of 7 eV, far above $k_BT$.

The distinction matters when judging the phase. A 2D electron gas crystallizes at roughly $r_s\approx35$ when cold and degenerate, and at roughly $\Gamma\approx130$ when classical. The helium electrons far exceed the first threshold, but it does not apply to them at 1 K. By the second, they should be a fluid. Measured against the threshold that applies to each, the holes ($24.8/35\approx0.7$) are in fact nearer to crystallizing than the helium electrons ($66/130\approx0.5$), so the ranking by $U/K$ is not a ranking by distance from the crystal. At fixed density $\Gamma\propto1/T$, so the classical threshold is reached at $1\ \text{K}\times66.2/130\approx0.51$ K.

### Is the helium layer really classical?

The condition $T\gg T_F$ makes the statistics classical. A strongly coupled electron also vibrates in the cage formed by its neighbours, and that vibration can be quantum mechanical on its own account. Its frequency scale is $\omega_0^2=e^2/(4\pi\varepsilon_0m_ea^3)$, which gives $\hbar\omega_0=2\,\mathrm{Ry}\,r_s^{-3/2}$. Dividing by $k_BT=2\theta\,\mathrm{Ry}/r_s^2$,

$$\frac{\hbar\omega_0}{k_BT}=\frac{\sqrt{r_s}}{\theta}=\frac{\sqrt{4770}}{72}=0.96 .$$

At strong coupling in 2D, classical motion therefore needs $\theta\gg\sqrt{r_s}$, a stricter condition than $\theta\gg1$. The helium layer sits on this second boundary.

To size the effect, represent the cage by a triangular lattice. In the plane, $\nabla^2(1/r)=r^{-1}\,d(-r^{-1})/dr=1/r^3$. The two squared frequencies of an electron among fixed neighbours thus add up to $\omega_0^2S$, with $S=\sum_j(a/R_j)^3=1.597$. The root-mean-square frequency satisfies

$$y=\frac{\hbar\omega_{\rm rms}}{k_BT}=0.96\sqrt{1.597/2}=0.86 .$$

Half of an oscillator's mean energy $\tfrac12\hbar\omega\coth(\hbar\omega/2k_BT)$ is kinetic. Relative to the classical $\tfrac12k_BT$, that half is $\tfrac y2\coth\tfrac y2\approx1+y^2/12$, because $\coth z\approx1/z+z/3$. The kinetic energy rises by 6%, and the placement stands. At 0.51 K the same single-frequency estimate gives 23%, so the classical crystallization temperature is itself only rough.

For the cold holes the same effect is large. There $\sqrt{r_s}/\theta\approx46$, so $\coth\to1$ and the two modes carry a kinetic energy $2\times\tfrac14\hbar\omega_{\rm rms}=\sqrt{S/2}\,\mathrm{Ry}^*r_s^{-3/2}$. This gives $U/K=2\sqrt{r_s}/\sqrt{S/2}=2.24\sqrt{r_s}\approx11$ instead of 48. A rigid cage is only a rough picture of a liquid, but it shows that the ideal-gas $K$ understates the motion of a cold, strongly coupled layer several-fold.

### The real materials

Of the corrections estimated below, the one that changes $r_s$ by the largest fraction comes from the hole mass, which the model takes as single and sharply known. Valence bands are anisotropic and nonparabolic, and the mass depends on the well. Since $r_s\propto m^*$ at fixed density, masses of 0.2 and 0.4 $m_e$ give 16.5 and 33.1. Measured with the ideal-gas $K$ the coupling is strong throughout, but the upper value is so near the rough threshold of 35 that this estimate cannot settle how close the layer is to crystallizing.

**Ion cores in cesium.** The cores polarize and weaken the repulsion. Take a rough core polarizability $\alpha=0.0024$ nm³ and let $x=4\pi n\alpha/3=0.088$. For cores on cubic sites the local field is $E+P/3\varepsilon_0$, so $P=3\varepsilon_0x(E+P/3\varepsilon_0)$. Solving, $P=3\varepsilon_0xE/(1-x)$ and

$$\varepsilon=1+\frac{P}{\varepsilon_0E}=\frac{1+2x}{1-x}=1.29 .$$

Used as a uniform permittivity, this lowers $r_s$ from 5.69 to about 4.4. That is only a rough estimate, because the carriers are about as far apart as the cores. The coupling stays intermediate.

**The lattice in aluminium.** The ions open gaps of up to roughly 1.5 eV at zone faces, or 0.13 of $E_F$. A free-electron estimate of $E_F$ is reasonable on that scale, though states near the faces are strongly altered.

**The band of InSb.** With a gap $E_g=0.23$ eV, the dispersion is better described by $E(1+E/E_g)=\hbar^2k^2/2m^*$. Differentiating gives $(1+2E/E_g)\,dE/dk=\hbar^2k/m^*$, so the mass $\hbar^2k/(dE/dk)$ is $m^*(1+2E/E_g)$. At $E=K$ the factor is $1+2\times13.1/230=1.11$, which raises $r_s$ to about 0.50. The electrons are also free of their donors: $n^{1/3}a_B^*=1.38$ lies well above the rough threshold of 0.25 for metallic behaviour.

**Layer thickness in GaAs.** Take a 15 nm well with impenetrable walls. Spreading the charge across it lowers the repulsion at distance $a$ by 3.9% for the electrons and 0.23% for the more widely spaced holes. The second subband lies about 75 meV up for electrons. For heavy holes it lies about 14 meV up, taking a mass of 0.35 $m_e$ across the well. The first light-hole subband, for a mass near 0.09 $m_e$, lies about as far up. All these gaps exceed the corresponding $E_F$ and $U$ several-fold, so treating the layers as two-dimensional is sound for this well, even though real barriers of finite height make the gaps smaller.

**The helium surface.** Liquid helium has $\varepsilon\approx1.057$. Each electron induces an image of relative charge $-(\varepsilon-1)/(\varepsilon+1)$. At lateral distances much larger than the height, the repulsion is multiplied by $1-(\varepsilon-1)/(\varepsilon+1)=2/(\varepsilon+1)$, a reduction of 2.8%. The image attraction alone would bind the electron at a mean height of 11.5 nm, small beside the 252 nm spacing, and a pressing field lowers this height further. Without such a field the next surface level is 5.7 K higher. At 1 K its occupation relative to the lowest level is $e^{-5.7}\approx0.003$. The field of the positive electrode that holds the layer in place raises the higher levels further and keeps electrons from escaping upward, so motion normal to the surface is nearly frozen.

None of these corrections, taken singly, moves a system across the dividing lines chosen above. The cage vibration, however, brings the holes down to about 11, barely above the line at 10, and to about 9 for a mass of 0.2 $m_e$. The margin between the two most strongly coupled systems depends on which $K$ is used. With the ideal-gas $K$, a hole mass of 0.4 $m_e$ gives $U/K\approx62$ against 64 for helium with the image correction, which is nearly a tie. With the vibration included for both, the holes give $2.24\sqrt{33.1}\approx13$ against about 61. Helium ranks first in $U/K$ either way for hole masses up to 0.4 $m_e$. The numerical output gives the remaining intermediate values.

## Numbers as computed

```
Rough inputs: mass density g/cm^3, molar mass g/mol, valence
  aluminium: 2.70, 26.98, 3
  cesium: 1.93, 132.90, 1
c in EF = c Ry*/rs^2: 3D 3.683, 2D 2
Gamma theta/rs: 3D 0.543, 2D 1
cold U/(K rs): 3D 0.905, 2D 2
aluminium (3D): n 1.81e+23 cm^-3, T 293 K, m*/m 1, eps 1
  a 0.1097 nm, aB* 0.05292 nm, rs 2.07
  EF 11.7 eV, TF 1.35e+05 K, T/TF 0.00217
  U 13.1 eV, K 7 eV, U/K 1.88, Gamma 520
  place: degenerate, intermediate coupling
cesium (3D): n 8.75e+21 cm^-3, T 293 K, m*/m 1, eps 1
  a 0.3011 nm, aB* 0.05292 nm, rs 5.69
  EF 1.55 eV, TF 1.8e+04 K, T/TF 0.0163
  U 4.78 eV, K 0.93 eV, U/K 5.14, Gamma 189
  place: degenerate, intermediate coupling
n-InSb (3D): n 1e+16 cm^-3, T 77 K, m*/m 0.014, eps 17
  a 28.79 nm, aB* 64.26 nm, rs 0.448
  EF 12.1 meV, TF 140 K, T/TF 0.549
  U 2.94 meV, K 13.1 meV, U/K 0.225, Gamma 0.443
  place: partly degenerate, weak coupling
GaAs electrons (2D): n 2e+11 cm^-2, T 1 K, m*/m 0.067, eps 12.9
  a 12.62 nm, aB* 10.19 nm, rs 1.24
  EF 7.15 meV, TF 82.9 K, T/TF 0.0121
  U 8.85 meV, K 3.57 meV, U/K 2.48, Gamma 103
  place: degenerate, intermediate coupling
GaAs holes (2D): n 1e+10 cm^-2, T 0.1 K, m*/m 0.3, eps 12.9
  a 56.42 nm, aB* 2.275 nm, rs 24.8
  EF 0.0798 meV, TF 0.926 K, T/TF 0.108
  U 1.98 meV, K 0.0414 meV, U/K 47.8, Gamma 230
  place: degenerate, strong coupling
on helium (2D): n 5e+08 cm^-2, T 1 K, m*/m 1, eps 1
  a 252.3 nm, aB* 0.05292 nm, rs 4.77e+03
  EF 0.0012 meV, TF 0.0139 K, T/TF 72
  U 5.71 meV, K 0.0865 meV, U/K 66, Gamma 66.2
  place: classical statistics, strong coupling
Neglected effects (rough inputs)
Al: zone-face gap 1.5 eV, gap/EF 0.13
Cs: core polarizability 0.0024 nm^3, eps 1.29, rs becomes 4.41
InSb: gap 0.23 eV, mass at energy K up by factor 1.114
InSb: n^(1/3) aB* 1.38, free donors' electrons above rough 0.25
GaAs electrons: well 15 nm, m_z 0.067, U lowered 3.9 %, subband gap 74.8 meV
GaAs holes: well 15 nm, m_z 0.35, U lowered 0.23 %, subband gap 14.3 meV
GaAs holes: rs for m*/m 0.2 and 0.4: 16.5 and 33.1
He: eps 1.057, image charge lowers U by 2.8 %
He: mean height 11.5 nm, next level 5.7 K up, Boltzmann factor 3.4e-03
He: sqrt(rs)/theta 0.96, lattice sum a^3/r^3 1.597
He: rms hbar omega/kT 0.86, kinetic energy up 6.0 %
Rough 2D crystal thresholds: Gamma 130 hot, rs 35 cold
He: Gamma reaches threshold at 0.51 K; there kinetic energy up 23 %
```
